# Why is the surface stress of a solid not equal to its surface energy?

For a model Au(111) surface I assume a surface energy $\gamma=$ 1.3 J/m² and a surface stress $f=$ 2.8 N/m. The two quantities have the same dimension, since a joule is a newton metre, yet the numbers differ. I have seen the relation

$$f_{ij}=\gamma\,\delta_{ij}+\frac{\partial\gamma}{\partial\varepsilon_{ij}}$$

and I would like to see it derived from stated premises. In particular:

- Where does the term $\gamma\,\delta_{ij}$ come from, and which area does $\gamma$ refer to?
- Why does the derivative drop out for a liquid?
- What do the two numbers imply for a thin free-standing gold film?

---

## Answer

The surface energy $\gamma$ counts the work of **creating** surface by cutting. The surface stress $f_{ij}$ counts the work of **stretching** surface that already exists. A crystal can be cut first and stretched afterwards, or stretched first and cut afterwards. Both routes end in the same state, and equating their work gives the relation.

### 1. Premises and conventions

Take a flat crystalline plate with the $z$ axis along its normal. The indices $i,j,k$ run over the in-plane directions $x,y$, and repeated indices are summed.

1. **Reversible and isothermal.** The temperature is fixed, the plate keeps its atoms, and every step is reversible. The work done on the plate then equals the change of its Helmholtz free energy $F$.
2. **Homogeneous in-plane strain.** A point at $x_i$ moves to $x_i+\varepsilon_{ij}x_j$, with $\varepsilon_{ij}=\varepsilon_{ji}$. The state $\varepsilon=0$ is that of the stress-free bulk lattice. Forces on the side edges hold the strain at its prescribed value.
3. **Free faces.** No traction acts on the top and bottom faces, nor on the new faces after the cut. The thickness and the atomic positions near a face relax at each given $\varepsilon$.
4. **Thick halves, wide plate.** Each half is thick enough for its two faces not to influence each other. The plate is so wide that the free energy of its side edges is left out.
5. **Equivalent new faces.** The crystal is fcc with one atom per lattice point, and the cut runs midway between two neighbouring (111) planes. The midpoint between an atom just above the cut and an atom just below it is an inversion centre of the lattice. Inversion there exchanges the two halves. A homogeneous strain maps midpoints to midpoints, so the two new faces stay equivalent when the crystal is strained.

**Definition of $\gamma$.** Hold the in-plane strain at $\varepsilon$, cut the plate and move the halves apart until they no longer interact. The reversible work is

$$W_\text{cut}(\varepsilon)=2\,\gamma(\varepsilon)\,A(\varepsilon),$$

where $A(\varepsilon)$ is the *deformed* area of one new face. Thus $\gamma$ is an energy per unit of actual area.

**Definition of $f_{ij}$.** Let $N_{ij}$ be the in-plane force per unit length of edge that holds the uncut plate at strain $\varepsilon$. Let $N'_{ij}$ be the corresponding sum for the two separated halves at the same strain. The difference is due to the two new faces, which share it equally by premise 5:

$$f_{ij}=\tfrac{1}{2}\left(N'_{ij}-N_{ij}\right).$$

This definition is purely mechanical. Positive $f_{xx}$ means that the new faces pull inwards along $x$, so that a larger outward force is needed to hold the strain.

**Derivatives with respect to shear.** In $\partial\gamma/\partial\varepsilon_{ij}$ the function $\gamma$ is written symmetrically in $\varepsilon_{xy}$ and $\varepsilon_{yx}$, and the two are varied as separate variables. Then $d\gamma=(\partial\gamma/\partial\varepsilon_{ij})\,d\varepsilon_{ij}$ holds with the sum over all four index pairs.

### 2. The work of a small strain

Start at $\varepsilon=0$, where the area is $A_0$, and apply a small strain $\varepsilon_{ij}$. Let $n_j$ be the outward normal of the edge line within the plane. An edge element $dl$ carries the force $N_{ij}n_j\,dl$ and moves by $\varepsilon_{ik}x_k$. To first order in the strain the work on the uncut plate is

$$W=\oint N_{ij}n_j\,\varepsilon_{ik}x_k\,dl
=N_{ij}\,\varepsilon_{ik}\oint x_k n_j\,dl .$$

The divergence theorem in the plane gives

$$\oint x_k n_j\,dl=\int\frac{\partial x_k}{\partial x_j}\,dA=A_0\,\delta_{jk},$$

and therefore

$$W=A_0\,N_{ij}\,\varepsilon_{ij}.$$

The top and bottom faces add no work, because they carry no traction. The same calculation for the two halves gives $W'=A_0N'_{ij}\varepsilon_{ij}$. Subtracting and using the definition of $f_{ij}$,

$$W'-W=2A_0\,f_{ij}\,\varepsilon_{ij}\qquad\text{(first order)}.\tag{1}$$

### 3. Two routes to the same state

The initial state is the uncut, unstrained plate. The final state is the pair of separated halves at strain $\varepsilon$.

| Route | First step | Second step |
|---|---|---|
| Cut, then strain | $2\gamma(0)A_0$ | $W'$ |
| Strain, then cut | $W$ | $2\gamma(\varepsilon)A(\varepsilon)$ |

During the cut the in-plane strain is fixed, so the edge forces do no work. The entries in the table are therefore the complete work of each step. By premise 1 each row adds up to the same change of $F$:

$$2\gamma(0)A_0+W'=W+2\gamma(\varepsilon)A(\varepsilon).$$

Rearranged,

$$W'-W=2\left[\gamma(\varepsilon)A(\varepsilon)-\gamma(0)A_0\right].\tag{2}$$

The free energy of the bulk and of the two original outer faces has not been dropped by approximation. It is contained in both $W$ and $W'$ and cancels in their difference.

### 4. Expanding the right-hand side

The strain multiplies areas by the determinant of the deformation:

$$\frac{A(\varepsilon)}{A_0}=(1+\varepsilon_{xx})(1+\varepsilon_{yy})-\varepsilon_{xy}^2
=1+\varepsilon_{kk}+O(\varepsilon^2).$$

For the surface energy,

$$\gamma(\varepsilon)=\gamma(0)+\frac{\partial\gamma}{\partial\varepsilon_{ij}}\,\varepsilon_{ij}+O(\varepsilon^2).$$

Multiply the two expansions, keep first order, and write $\varepsilon_{kk}=\delta_{ij}\varepsilon_{ij}$:

$$\gamma(\varepsilon)A(\varepsilon)-\gamma(0)A_0
=A_0\left(\gamma\,\delta_{ij}+\frac{\partial\gamma}{\partial\varepsilon_{ij}}\right)\varepsilon_{ij}.\tag{3}$$

Insert (1) and (3) into (2) and divide by $2A_0$:

$$\left(f_{ij}-\gamma\,\delta_{ij}-\frac{\partial\gamma}{\partial\varepsilon_{ij}}\right)\varepsilon_{ij}=0
\quad\text{for every small symmetric }\varepsilon_{ij}.$$

Call the bracket $B_{ij}$. It is symmetric: torque balance makes $N_{ij}$ and $N'_{ij}$ symmetric, and the other two terms are symmetric by construction. The choice $\varepsilon_{ij}=sB_{ij}$ with a small number $s>0$ is therefore allowed, and it gives $s\,B_{ij}B_{ij}=0$. A sum of squares vanishes when each term does, so $B_{ij}=0$:

$$\boxed{\,f_{ij}=\gamma\,\delta_{ij}+\frac{\partial\gamma}{\partial\varepsilon_{ij}}\,}\tag{4}$$

This is the Shuttleworth–Herring relation, with the derivative taken at $\varepsilon=0$. For a surface that is already strained, take the strained state as the new reference and measure the small additional strain from there. The steps above then apply unchanged.

### 5. Which area belongs to $\gamma$?

The term $\gamma\,\delta_{ij}$ came from the expansion of $A(\varepsilon)$. It is there because $\gamma$ was defined per deformed area. One can instead refer the same energy to the original area,

$$\hat\gamma(\varepsilon)=\gamma(\varepsilon)\,\frac{A(\varepsilon)}{A_0}.$$

Equation (3) then says

$$f_{ij}=\frac{\partial\hat\gamma}{\partial\varepsilon_{ij}}\qquad\text{at }\varepsilon=0,$$

with no separate $\gamma\,\delta_{ij}$. Both forms give the same stress. Adding $\gamma\,\delta_{ij}$ to the derivative of $\hat\gamma$ would count the change of area twice.

### 6. The isotropic part

Half the trace of (4) is

$$f\equiv\tfrac{1}{2} f_{kk}=\gamma+\tfrac{1}{2}\left(\frac{\partial\gamma}{\partial\varepsilon_{xx}}+\frac{\partial\gamma}{\partial\varepsilon_{yy}}\right).$$

Under an equal stretch $\varepsilon_{ij}=e\,\delta_{ij}$ the bracket is $d\gamma/de$. The area is $A=A_0(1+e)^2$, so $\tfrac{1}{2}\,dA/de=A$ at $e=0$, and

$$\tfrac{1}{2}\frac{d\gamma}{de}=\tfrac{1}{2}\frac{d\gamma}{dA}\frac{dA}{de}=A\frac{d\gamma}{dA}.$$

Hence

$$f=\gamma+A\frac{d\gamma}{dA}=\frac{d(\gamma A)}{dA}.\tag{5}$$

For a (111) face that keeps the threefold axis of the crystal, this single number is the whole tensor. Let $R$ be the rotation by one third of a turn. Symmetry requires $f=RfR^{T}$, so $f$ equals its average over the three rotations. For any symmetric in-plane tensor that average is half the trace times the unit matrix. Therefore $f_{ij}=f\,\delta_{ij}$.

### 7. Why the derivative drops out for a liquid

In the crystal the atoms of the surface stay in the surface. Stretching changes their spacing, and $\gamma$ may change with it.

Now take a one-component liquid with a flat interface to its own vapour, at fixed temperature, total volume and amount of substance. Stretch the interface slowly enough for equilibrium to persist.

- With one component and two coexisting phases, the phase rule leaves one free intensive variable. Fixing the temperature fixes the densities of both phases and also $\gamma$.
- Fixed densities, total volume and amount fix the volumes of the two phases, if the dividing surface is placed so that it carries no excess of atoms. The bulk free energies then do not change, and the free energy of the interface is $\gamma A$.

The reversible work of a small stretch is therefore

$$A f_{ij}\,d\varepsilon_{ij}=d(\gamma A)=\gamma\,dA=A\,\gamma\,\delta_{ij}\,d\varepsilon_{ij},$$

which gives $f_{ij}=\gamma\,\delta_{ij}$. The derivative is absent because atoms move between the interior and the interface and restore the same interfacial structure at every area.

### 8. Numerical illustration: a free-standing gold film

Consider a model film with two Au(111) faces, both keeping the threefold axis. I use your assumed $\gamma=$ 1.3 J/m² and $f=$ 2.8 N/m, and an assumed thickness $t=$ 10 nm. Equation (5) gives

$$A\frac{d\gamma}{dA}=f-\gamma ,$$

which is 1.50 J/m². It is positive, so stretching this surface raises its energy per unit area.

**Stiffness of the film.** The compiled room-temperature constants of gold listed by D. N. Blaschke are $C_{11}=$ 192.44 GPa, $C_{12}=$ 162.98 GPa and $C_{44}=$ 42 GPa. The model takes them as its isothermal constants.

Let the in-plane strain be $e$ in all directions and the normal strain $e+d$. With a normal that has equal components along the three cubic axes, the strain tensor in the cubic axes has diagonal elements $e+d/3$ and off-diagonal elements $d/3$. Writing $K=C_{11}+2C_{12}$, the elastic energy per volume is

$$u=\tfrac{3}{2}K\left(e+\tfrac{d}{3}\right)^2+\tfrac{2}{3}C_{44}\,d^2 .$$

The faces are free, so $\partial u/\partial d=0$:

$$K\left(e+\tfrac d3\right)+\tfrac{4}{3}C_{44}\,d=0
\quad\Rightarrow\quad d=-3\,\frac{K}{K+4C_{44}}\,e .$$

Putting this back,

$$u=M e^2,\qquad M=\frac{6\,C_{44}K}{K+4C_{44}} .$$

The in-plane stress follows from $du=2\sigma\,de$, which gives $\sigma=Me$. Numerically $M=$ 190 GPa.

**Equilibrium strain.** Remove the edge forces. By (5), each face has the energy $\gamma+2fe$ per original area to first order. The model keeps this linear surface term and the quadratic bulk term:

$$\Phi(e)=tMe^2+2(\gamma+2fe).$$

An equal strain in all directions suffices. The bulk energy is positive definite, because $C_{44}$, $C_{11}-C_{12}$ and $K$ are positive, so the minimum is unique. It must then share the threefold symmetry, which makes the in-plane strain isotropic. Setting $d\Phi/de=0$ gives

$$2tMe+4f=0\quad\Rightarrow\quad e=-\frac{2f}{Mt}.$$

The result is $e=$ −0.294 %. The film contracts until the compressive bulk stress $\sigma=-2f/t=$ −0.560 GPa balances the pull of its two faces. Using $\gamma$ in place of $f$ would have given −0.137 %.

**Where the surface energy goes.** To first order, the energy of each face per original area changes by $2fe$. Relation (4) splits this into two parts:

| Contribution per face | Expression | Value (mJ/m²) |
|---|---|---|
| Less area at the original $\gamma$ | $2\gamma e$ | −7.65 |
| Lower $\gamma$ at the new atomic spacing | $2(f-\gamma)e$ | −8.83 |
| Total | $2fe$ | −16.5 |

In this model the second contribution is the larger one. It is the part that a liquid surface lacks, and it accounts for the difference between your two numbers.